# Ohnishi parameters and the erosion of two polymer masks: test program

```python
# Result under test: the Ohnishi parameter P = N/(N_C - N_O) is 5 for PMMA
# and 2 for polystyrene (PS); a steady carbon balance under ion bombardment
# then gives a thickness erosion rate R = J*Y*P*(V/N).
# N, N_C, N_O: all atoms, carbon atoms, oxygen atoms per repeat unit
# J: ion flux; Y: carbon atoms freed per ion; V: volume of a repeat unit
# f: carbon atoms carried away by each oxygen atom of the polymer (CO: f = 1)
import re
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

VALENCE = {"C": 4, "O": 2}
# Heavy atoms and bonds (atom, atom, order); atom 1 joins atom 0 of next unit
GRAPHS = {
    "PMMA": ("CCCCOOC", [(0, 1, 1), (1, 2, 1), (1, 3, 1), (3, 4, 2),
                         (3, 5, 1), (5, 6, 1)]),
    "PS": ("CCCCCCCC", [(0, 1, 1), (1, 2, 1), (2, 3, 2), (3, 4, 1),
                        (4, 5, 2), (5, 6, 1), (6, 7, 2), (7, 2, 1)]),
}
CONDENSED = {"PMMA": "CH2CCH3COOCH3", "PS": "CH2CHC6H5"}


def count_from_graph(name, units=1, endless=True):
    """Count atoms, filling every free valence with hydrogen."""
    symbols, bonds = GRAPHS[name]
    size = len(symbols)
    free = [VALENCE[s] for s in symbols * units]
    for k in range(units):
        for a, b, order in bonds:
            free[k * size + a] -= order
            free[k * size + b] -= order
        if k + 1 < units or endless:
            free[k * size + 1] -= 1
            free[((k + 1) % units) * size] -= 1
    assert min(free) >= 0
    atoms = Counter(symbols * units)
    atoms["H"] = sum(free)
    return atoms


def count_from_formula(text):
    atoms = Counter()
    for symbol, number in re.findall(r"([A-Z])(\d*)", text):
        atoms[symbol] += int(number or 1)
    return atoms


def ohnishi(atoms, f=1.0):
    return sum(atoms.values()) / (atoms["C"] - f * atoms["O"])


# Inputs of the example (rough typical values)
density = {"PMMA": 1.18, "PS": 1.05}                  # g/cm3
mass = {"C": 12.011, "H": 1.008, "O": 15.999}         # g/mol
current = 0.1                                         # mA/cm2
energy = 500.0                                        # eV
carbon_yield = 0.3                                    # carbon atoms per ion
film = 30.0                                           # nm
damaged = 2.0                                         # nm
release = 0.05                                        # nm2, CO release constant
background = 1.0                                      # nm/min
emissivity, surroundings, softening = 0.6, 300.0, 378.0
conductivity = 0.2                                    # W/(m K)

atoms, P, volume = {}, {}, {}
for name in GRAPHS:
    atoms[name] = count_from_graph(name)
    assert atoms[name] == count_from_formula(CONDENSED[name])
    P[name] = ohnishi(atoms[name])
    molar = sum(mass[s] * n for s, n in atoms[name].items())
    volume[name] = molar / (density[name] * const.N_A) * 1e21   # nm3
    # A finite chain differs only by its two end hydrogens
    n = 100
    chain = ohnishi(count_from_graph(name, n, endless=False))
    total = sum(atoms[name].values())
    assert abs((chain / P[name] - 1) - 2 / (n * total)) < 1e-12
assert abs(P["PMMA"] - 5) < 1e-12 and abs(P["PS"] - 2) < 1e-12


def erode(name, f, k, dose):
    """Depth (nm) at half and full dose (ions/nm2), from virgin polymer.
    The damaged layer keeps its carbon content; its oxygen can run down."""
    nc, no = atoms[name]["C"], atoms[name]["O"]
    oxygen_start = no * damaged / volume[name]

    def balance(x, y):
        units = (carbon_yield + f * k * y[0]) / nc
        return [no * units - k * y[0], units * volume[name]]

    sol = solve_ivp(balance, (0, dose), [oxygen_start, 0.0], method="LSODA",
                    t_eval=[dose / 2, dose], rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[1]


def depth_per_dose(name, f=1.0):
    per_atom = volume[name] / sum(atoms[name].values())
    return carbon_yield * ohnishi(atoms[name], f) * per_atom    # nm3 per ion


worst = 0.0
for name in GRAPHS:
    for f in (0.0, 0.5, 1.0):
        for k in (0.02, 0.05):
            half, full = erode(name, f, k, 4000.0)
            late = (full - half) / 2000.0
            worst = max(worst, abs(late / depth_per_dose(name, f) - 1))
assert worst < 1e-5

flux = current * 1e-3 / const.e / 1e14                # ions/(nm2 s)
rate = {m: 60 * flux * depth_per_dose(m) for m in GRAPHS}       # nm/min
ratio = P["PMMA"] / P["PS"]
ratio_density = rate["PMMA"] / rate["PS"]
clearing = film / rate["PMMA"]
loss_rule = film / ratio
loss_density = film / ratio_density
ratio_f = {f: ohnishi(atoms["PMMA"], f) / ohnishi(atoms["PS"], f)
           for f in (0.0, 0.5)}
ratio_background = (rate["PMMA"] + background) / (rate["PS"] + background)
ratio_yield = 0.8 * ratio
start_gain = (erode("PMMA", 1.0, release, 4000.0)[1]
              - 4000.0 * depth_per_dose("PMMA"))

# Uncooled wafer: beam power on one face, radiation from both faces
power = energy * current * 1e-3 * 1e4                 # W/m2
sigma = const.Stefan_Boltzmann
wafer = (surroundings**4 + power / (2 * emissivity * sigma))**0.25
solved = brentq(lambda T: power - 2 * emissivity * sigma
                * (T**4 - surroundings**4), surroundings, 2000.0)
assert abs(wafer - solved) < 1e-6
film_drop = power * film * 1e-9 / conductivity

for m in GRAPHS:
    a = atoms[m]
    print(f"{m}: C {a['C']}, H {a['H']}, O {a['O']}, all {sum(a.values())}")
    print(f"{m}: carbon minus oxygen = {a['C'] - a['O']}")
    print(f"{m}: Ohnishi parameter = {P[m]:.3f}")
    print(f"{m}: density (input) = {density[m]:.2f} g/cm3")
    print(f"{m}: volume per repeat unit = {volume[m]:.4f} nm3")
    print(f"{m}: volume per atom = {volume[m] / sum(a.values()):.5f} nm3")
    print(f"{m}: erosion rate with actual density = {rate[m]:.2f} nm/min")
print(f"Rate ratio PMMA/PS from Ohnishi rule = {ratio:.3f}")
print(f"Largest relative error, balance against formula = {worst:.1e}")
print(f"Ion energy (input) = {energy:.0f} eV")
print(f"Ion current density (input) = {current:.2f} mA/cm2")
print(f"Ion flux = {flux:.3f} ions/(nm2 s)")
print(f"Carbon atoms freed per ion (input) = {carbon_yield:.2f}")
print(f"Film thickness (input) = {film:.1f} nm")
print(f"Time to clear PMMA = {clearing:.2f} min")
print(f"PS loss, Ohnishi rule = {loss_rule:.1f} nm")
print(f"PS left, Ohnishi rule = {film - loss_rule:.1f} nm")
print(f"PS loss, actual densities = {loss_density:.1f} nm")
print(f"PS left, actual densities = {film - loss_density:.1f} nm")
print(f"Rate ratio, actual densities = {ratio_density:.2f}")
print(f"Rate ratio, oxygen removes no carbon = {ratio_f[0.0]:.3f}")
print(f"Rate ratio, oxygen leaves as CO2 = {ratio_f[0.5]:.3f}")
print(f"Rate ratio, carbon yield 20% lower on PMMA = {ratio_yield:.2f}")
print(f"Radical background on both (input) = {background:.1f} nm/min")
print(f"Rate ratio, densities and background = {ratio_background:.2f}")
print(f"Damaged layer (input) = {damaged:.1f} nm")
print(f"CO release constant (input) = {release:.2f} nm2 per ion")
print(f"Extra PMMA depth from fast start = {start_gain:.2f} nm")
print(f"Beam power density = {power / 1e4:.3f} W/cm2")
print(f"Emissivity of each face (input) = {emissivity:.1f}")
print(f"Surroundings (input) = {surroundings:.0f} K")
print(f"Steady uncooled wafer temperature = {wafer:.0f} K")
print(f"PMMA softening temperature (rough input) = {softening:.0f} K")
print(f"Film thermal conductivity (input) = {conductivity:.1f} W/(m K)")
print(f"Temperature drop across film = {film_drop:.1e} K")
print("all good")
```

It prints:

```
PMMA: C 5, H 8, O 2, all 15
PMMA: carbon minus oxygen = 3
PMMA: Ohnishi parameter = 5.000
PMMA: density (input) = 1.18 g/cm3
PMMA: volume per repeat unit = 0.1409 nm3
PMMA: volume per atom = 0.00939 nm3
PMMA: erosion rate with actual density = 5.28 nm/min
PS: C 8, H 8, O 0, all 16
PS: carbon minus oxygen = 8
PS: Ohnishi parameter = 2.000
PS: density (input) = 1.05 g/cm3
PS: volume per repeat unit = 0.1647 nm3
PS: volume per atom = 0.01029 nm3
PS: erosion rate with actual density = 2.31 nm/min
Rate ratio PMMA/PS from Ohnishi rule = 2.500
Largest relative error, balance against formula = 1.2e-12
Ion energy (input) = 500 eV
Ion current density (input) = 0.10 mA/cm2
Ion flux = 6.242 ions/(nm2 s)
Carbon atoms freed per ion (input) = 0.30
Film thickness (input) = 30.0 nm
Time to clear PMMA = 5.69 min
PS loss, Ohnishi rule = 12.0 nm
PS left, Ohnishi rule = 18.0 nm
PS loss, actual densities = 13.2 nm
PS left, actual densities = 16.8 nm
Rate ratio, actual densities = 2.28
Rate ratio, oxygen removes no carbon = 1.500
Rate ratio, oxygen leaves as CO2 = 1.875
Rate ratio, carbon yield 20% lower on PMMA = 2.00
Radical background on both (input) = 1.0 nm/min
Rate ratio, densities and background = 1.89
Damaged layer (input) = 2.0 nm
CO release constant (input) = 0.05 nm2 per ion
Extra PMMA depth from fast start = 1.15 nm
Beam power density = 0.050 W/cm2
Emissivity of each face (input) = 0.6
Surroundings (input) = 300 K
Steady uncooled wafer temperature = 353 K
PMMA softening temperature (rough input) = 378 K
Film thermal conductivity (input) = 0.2 W/(m K)
Temperature drop across film = 7.5e-05 K
all good
```
